# Why LDA-RPA Can Give Good Static Dielectric Constants: A Two-Band Model: a numerical check

```python
"""
Result under test: in a two-band insulator, screened exchange lowers the static
dielectric constant by opening the gap and weakening the dipole, and the
electron-hole attraction from the same interaction W raises it again. The
cancellation is exact for constant W. For a decaying W it depends on the shape of W:
it is close at r0 = 2 angstrom, but at r0 = 1 angstrom the attraction
overcompensates strongly.

Model: chain with sites A, B per cell, period a, equal site spacing a/2,
hoppings -t1 (inside a cell) and -t2 (between cells), two electrons per cell.
rho   : density matrix per spin
Sigma : screened exchange, Sigma_ij = -W_ij rho_ij
BSE   : linear response including the change of Sigma (full, not Tamm-Dancoff)
No microscopic local fields, hence no electron-hole exchange: the excitons are
triplet states, not the optical onset. Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import cholesky, solve_triangular, eigh

t1, t2 = 3.0, 1.5
period, area = 5.0, 16.0
eps_short, soft_length = 5.0, 2.0
volume = period * area
e2_over_eps0 = const.e / const.epsilon_0 * 1e10          # eV * angstrom
coulomb = e2_over_eps0 / (4 * np.pi)
prefactor = e2_over_eps0 / volume

n_cells = 201
cells = np.arange(n_cells) - n_cells // 2
k_points = 2 * np.pi * (np.arange(n_cells) + 0.5) / n_cells   # contains pi
phase = np.exp(1j * np.outer(k_points, cells))
site_x = np.array([0.0, period / 2])
# separation[R, i, j] = x(i in cell 0) - x(j in cell R)
separation = (site_x[None, :, None] - site_x[None, None, :]
              - period * cells[:, None, None])


def to_k(matrix_r):
    return np.einsum('kr,rij->kij', phase, matrix_r)


def to_r(matrix_k):
    return np.einsum('kr,kij->rij', phase.conj(), matrix_k) / n_cells


def soft_coulomb(distance, r0=soft_length):
    return coulomb / eps_short / np.sqrt(distance**2 + r0**2)


def band_states(interaction, hop1=t1, hop2=t2):
    """Self-consistent screened-exchange bands; zero interaction gives LDA."""
    hopping = np.zeros((n_cells, 2, 2))
    origin = n_cells // 2
    hopping[origin, 0, 1] = hopping[origin, 1, 0] = -hop1
    hopping[origin + 1, 1, 0] = hopping[origin - 1, 0, 1] = -hop2
    bare = to_k(hopping)
    rho_r = np.zeros((n_cells, 2, 2), complex)
    for _ in range(1000):
        energy, vectors = np.linalg.eigh(bare - to_k(interaction * rho_r))
        valence = vectors[:, :, 0]
        new = to_r(valence[:, :, None] * valence[:, None, :].conj())
        change = np.max(abs(new - rho_r))
        rho_r = new
        if change < 1e-13:
            break
    assert change < 1e-11
    return energy[:, 1] - energy[:, 0], vectors, rho_r


def response_problem(states, kernel):
    """Matrix and dipole vector of the static electron-hole problem."""
    gap, vectors, rho_r = states
    val, con = vectors[:, :, 0], vectors[:, :, 1]
    commutator = to_k(separation * rho_r)
    dipole = np.einsum('ki,kij,kj->k', con.conj(), commutator, val)
    a_mat = np.diag(gap).astype(complex)
    b_mat = np.zeros_like(a_mat)
    for i in range(2):
        for j in range(2):
            w_q = (phase * kernel[:, i, j]) @ phase.conj().T / n_cells
            left = con[:, i].conj() * val[:, j]
            a_mat -= left[:, None] * w_q * left.conj()[None, :]
            b_mat -= left[:, None] * w_q * (val[:, i] * con[:, j].conj())[None, :]
    matrix = np.block([[a_mat, b_mat], [b_mat.conj(), a_mat.conj()]])
    return matrix, np.concatenate([dipole, dipole.conj()])


def dielectric(states, kernel):
    matrix, source = response_problem(states, kernel)
    solution = np.linalg.solve(matrix, source)
    eps = 1 + prefactor * 2 * np.vdot(source, solution).real / n_cells
    return eps, solution


def excitations(matrix):
    """Eigenvalues +-omega of the full electron-hole problem."""
    lower = cholesky(matrix, lower=True)
    metric = np.repeat([1.0, -1.0], n_cells)
    omega, y = eigh(lower.conj().T @ (metric[:, None] * lower))
    return omega, y, lower


def pair_density(states, amplitudes):
    """Real-space transition density matrix of given pair amplitudes."""
    val, con = states[1][:, :, 0], states[1][:, :, 1]
    forward, backward = amplitudes[:n_cells], amplitudes[n_cells:]
    in_k = (forward[:, None, None] * con[:, :, None] * val[:, None, :].conj()
            + backward[:, None, None] * val[:, :, None] * con[:, None, :].conj())
    return to_r(in_k)


def rms_range(density):
    weight = abs(density)**2
    return np.sqrt(np.sum(weight * separation**2) / np.sum(weight))


zero = np.zeros((n_cells, 2, 2))
w_model = soft_coulomb(separation)
lda = band_states(zero)
qp = band_states(w_model)
eps_lda, _ = dielectric(lda, zero)
eps_qp, _ = dielectric(qp, zero)
eps_bse, static_solution = dielectric(qp, w_model)

# Closed band formula for the LDA-RPA value.
h_ab = np.sqrt(t1**2 + t2**2 + 2 * t1 * t2 * np.cos(k_points))
eps_closed = 1 + prefactor * period**2 / 8 * (t1**2 - t2**2)**2 * np.mean(h_ab**-5)
assert abs(eps_closed - eps_lda) < 1e-7 * eps_lda


# Independent road: dipoles of open chains in a small finite field.
def open_chain_polarizability(count, mode):
    x = np.arange(2 * count) * period / 2
    x = x - x.mean()
    hops = np.where(np.arange(2 * count - 1) % 2 == 0, -t1, -t2)
    bare = np.diag(hops, 1) + np.diag(hops, -1)
    w = soft_coulomb(x[:, None] - x[None, :])
    if mode == 'lda':
        w = 0 * w

    def ground(hamiltonian):
        occupied = np.linalg.eigh(hamiltonian)[1][:, :count]
        return occupied @ occupied.T

    def self_consistent(field, start):
        rho = start
        for _ in range(300):
            new = ground(bare + np.diag(field * x) - w * rho)
            change = np.max(abs(new - rho))
            rho = new
            if change < 1e-12:
                break
        assert change < 1e-10
        return rho

    rho0 = self_consistent(0.0, ground(bare))
    field = 1e-3
    moments = []
    for sign in (1, -1):
        if mode == 'frozen':
            rho = ground(bare + np.diag(sign * field * x) - w * rho0)
        else:
            rho = self_consistent(sign * field, rho0)
        moments.append(-2 * np.sum(x * np.diag(rho)))
    return (moments[0] - moments[1]) / (2 * field)


finite_field = {}
for mode, expected in (('lda', eps_lda), ('frozen', eps_qp), ('full', eps_bse)):
    per_cell = (open_chain_polarizability(60, mode)
                - open_chain_polarizability(40, mode)) / 20
    finite_field[mode] = 1 + prefactor * per_cell
    # tolerance: cubic response to the finite field and chain-end remnants
    assert abs(finite_field[mode] - expected) < 1e-3 * expected

# Constant W: the whole neutral spectrum returns to the LDA transitions.
w_flat = 1.0
flat = np.full((n_cells, 2, 2), w_flat)
qp_flat = band_states(flat)
assert np.allclose(qp_flat[0], lda[0] + w_flat, atol=1e-9)
omega_flat = excitations(response_problem(qp_flat, flat)[0])[0]
flat_error = np.max(abs(np.sort(omega_flat[omega_flat > 0]) - np.sort(lda[0])))
assert flat_error < 1e-8
eps_flat_qp = dielectric(qp_flat, zero)[0]
eps_flat_bse = dielectric(qp_flat, flat)[0]
assert abs(eps_flat_bse - eps_lda) < 1e-8 * eps_lda

# Isolated bond: response energy is 2 t1 + W1 - W0.
w0, w1, w2 = soft_coulomb(np.array([0.0, period / 2, period]))
bond = band_states(w_model, t1, 0.0)
assert np.allclose(bond[0], 2 * t1 + w1, atol=1e-9)
eps_bond = dielectric(bond, w_model)[0]
bond_energy = 2 * t1 + w1 - w0
assert abs(eps_bond - 1 - prefactor * (period / 2)**2 / bond_energy) < 1e-8

# Distances sampled by gap opening (A-B) and by static attraction (A-A, B-B).
origin = n_cells // 2
rho_qp = qp[2]
assert np.allclose([rho_qp[origin, 0, 0], rho_qp[origin, 1, 1]], 0.5, atol=1e-9)
same_site = rho_qp[:, [0, 1], [0, 1]].copy()
same_site[origin] = 0
assert np.max(abs(same_site)) < 1e-9
static_density = pair_density(qp, static_solution)
static_weight = abs(static_density)**2
static_weight /= static_weight.sum()
assert static_weight[:, 0, 1].sum() + static_weight[:, 1, 0].sum() < 1e-12


def weight_at(distance):
    return static_weight[abs(abs(separation) - distance) < 1e-6].sum()


# Lowest exciton and its share of the static polarizability.
matrix, source = response_problem(qp, w_model)
omega, y, lower = excitations(matrix)
first = np.where(omega > 0)[0][0]
exciton_energy = omega[first]
overlaps = abs(y.conj().T @ solve_triangular(lower, source, lower=True))**2
exciton_share = 2 * overlaps[first] / overlaps.sum()
exciton_vector = solve_triangular(lower.conj().T, y[:, first], lower=False)
range_static = rms_range(static_density)
range_exciton = rms_range(pair_density(qp, exciton_vector))
gap_lda, gap_qp = lda[0].min(), qp[0].min()

gap_effect = eps_qp - eps_lda
attraction_effect = eps_bse - eps_qp
net_effect = eps_bse - eps_lda
static_left = abs(net_effect / gap_effect)
onset_left = (exciton_energy - gap_lda) / (gap_qp - gap_lda)
assert gap_effect < 0 < attraction_effect
assert static_left < 0.4
assert gap_lda < exciton_energy < gap_qp
assert exciton_share > 0.05
assert range_exciton > range_static
assert onset_left > static_left

print(f"hoppings t1, t2: {t1:.1f}, {t2:.1f} eV")
print(f"period: {period:.1f} A; chain cross-section: {area:.1f} A^2")
print(f"short-range screening eps_s: {eps_short:.1f}; r0: {soft_length:.1f} A")
print(f"e^2/(eps0 V): {prefactor:.4f} eV/A^2")
print(f"W at 0, 2.5, 5 A: {w0:.3f}, {w1:.3f}, {w2:.3f} eV")
print(f"LDA gap: {gap_lda:.3f} eV")
print(f"quasiparticle gap: {gap_qp:.3f} eV")
print(f"lowest exciton energy: {exciton_energy:.3f} eV")
print(f"exciton binding energy: {gap_qp - exciton_energy:.3f} eV")
print(f"exciton share of static polarizability: {exciton_share:.3f}")
print(f"eps LDA-RPA: {eps_lda:.3f}")
print(f"eps quasiparticle RPA: {eps_qp:.3f}")
print(f"eps quasiparticle BSE: {eps_bse:.3f}")
print(f"change of eps by screened exchange (gap and dipole): {gap_effect:+.3f}")
print(f"change of eps by attraction: {attraction_effect:+.3f}")
print(f"net change of eps: {net_effect:+.3f} ({100*net_effect/eps_lda:+.1f} %)")
print(f"uncompensated fraction, static eps: {static_left:.3f}")
print(f"uncompensated fraction, lowest triplet exciton: {onset_left:.3f}")
print("finite-field eps (no Sigma, frozen, self-consistent): "
      + ", ".join(f"{v:.3f}" for v in finite_field.values()))
print(f"rms range of static density-matrix change: {range_static:.2f} A")
print(f"rms electron-hole range of exciton: {range_exciton:.2f} A")
print(f"bond orders per spin, strong and weak bond: "
      f"{abs(rho_qp[origin, 0, 1]):.3f}, {abs(rho_qp[origin - 1, 0, 1]):.3f}")
print("weights of static density-matrix change at 0, 5, 10 A: "
      + ", ".join(f"{weight_at(d):.3f}" for d in (0.0, 5.0, 10.0)))
print(f"isolated bond: quasiparticle gap {2*t1 + w1:.3f} eV, "
      f"response energy {bond_energy:.3f} eV")
print(f"constant W = {w_flat:.1f} eV: eps RPA {eps_flat_qp:.3f}, "
      f"BSE {eps_flat_bse:.3f}")
print(f"constant W: largest spectrum deviation from LDA below 1e-8 eV: "
      f"{flat_error < 1e-8}")

print("scan of r0 (A): eps quasiparticle RPA, eps BSE, net change")
for r0 in (1.0, 1.5, 2.0, 3.0, 4.0):
    w_scan = soft_coulomb(separation, r0)
    states = band_states(w_scan)
    rpa, bse = dielectric(states, zero)[0], dielectric(states, w_scan)[0]
    assert rpa < eps_lda and bse > rpa
    print(f"  r0 = {r0:.1f}: {rpa:.3f}, {bse:.3f}, {bse - eps_lda:+.3f}")

print("flat W = 1 eV up to a cutoff (A): eps RPA, eps BSE, net change")
for cutoff in (0.0, 2.5, 5.0, 10.0, 20.0, 40.0):
    w_cut = w_flat * (abs(separation) <= cutoff + 1e-9)
    states = band_states(w_cut)
    rpa, bse = dielectric(states, zero)[0], dielectric(states, w_cut)[0]
    if cutoff == 0.0:
        assert abs(rpa - eps_lda) < 1e-8 and bse > eps_lda
    print(f"  cutoff = {cutoff:.1f}: {rpa:.3f}, {bse:.3f}, {bse - eps_lda:+.4f}")
assert abs(bse - eps_lda) < 0.01 * abs(rpa - eps_lda)

print("done: every assertion held")
```

Printed output:

```
hoppings t1, t2: 3.0, 1.5 eV
period: 5.0 A; chain cross-section: 16.0 A^2
short-range screening eps_s: 5.0; r0: 2.0 A
e^2/(eps0 V): 2.2619 eV/A^2
W at 0, 2.5, 5 A: 1.440, 0.900, 0.535 eV
LDA gap: 3.000 eV
quasiparticle gap: 3.715 eV
lowest exciton energy: 3.335 eV
exciton binding energy: 0.380 eV
exciton share of static polarizability: 0.802
eps LDA-RPA: 7.582
eps quasiparticle RPA: 6.133
eps quasiparticle BSE: 7.533
change of eps by screened exchange (gap and dipole): -1.448
change of eps by attraction: +1.400
net change of eps: -0.049 (-0.6 %)
uncompensated fraction, static eps: 0.034
uncompensated fraction, lowest triplet exciton: 0.469
finite-field eps (no Sigma, frozen, self-consistent): 7.582, 6.134, 7.533
rms range of static density-matrix change: 5.61 A
rms electron-hole range of exciton: 13.23 A
bond orders per spin, strong and weak bond: 0.470, 0.124
weights of static density-matrix change at 0, 5, 10 A: 0.495, 0.357, 0.107
isolated bond: quasiparticle gap 6.900 eV, response energy 5.460 eV
constant W = 1.0 eV: eps RPA 6.103, BSE 7.582
constant W: largest spectrum deviation from LDA below 1e-8 eV: True
scan of r0 (A): eps quasiparticle RPA, eps BSE, net change
  r0 = 1.0: 5.916, 9.008, +1.426
  r0 = 1.5: 6.019, 7.864, +0.282
  r0 = 2.0: 6.133, 7.533, -0.049
  r0 = 3.0: 6.355, 7.380, -0.202
  r0 = 4.0: 6.539, 7.386, -0.196
flat W = 1 eV up to a cutoff (A): eps RPA, eps BSE, net change
  cutoff = 0.0: 7.582, 8.544, +0.9617
  cutoff = 2.5: 5.981, 6.611, -0.9708
  cutoff = 5.0: 5.981, 7.220, -0.3621
  cutoff = 10.0: 5.972, 7.350, -0.2323
  cutoff = 20.0: 6.077, 7.541, -0.0408
  cutoff = 40.0: 6.103, 7.581, -0.0005
done: every assertion held
```
